# Lifetime of parallel Sn-Ag bumps: limits and scaling

## Model and lifetime formula

A supply net feeds a total current $I$ through $N$ parallel bumps of equal cross-section. The premises are:

- $I$ is constant, and the intact bumps share it equally at all times. An open bump carries no current.
- Bump $i$ would live for a time $t_i$ at its initial current $I/N$.
- Damage adds linearly, at a rate proportional to the bump current to the power $n>0$. A bump opens when its damage reaches 1.
- Redistribution changes neither the temperature nor $n$.
- The array fails when its last bump opens.

Order the lifetimes as $t_{(1)}\le\dots\le t_{(N)}$ and set $t_{(0)}=0$. With $M$ bumps intact, each carries $N/M$ times its initial current, so its damage rate is $(N/M)^n/t_i$. Define a damage clock $s$ by

$$\frac{ds}{dt}=\left(\frac{N}{M}\right)^n .$$

The damage of bump $i$ is then $s/t_i$, and the $k$-th opening occurs at $s=t_{(k)}$. Before it, $M=N-k+1$. Converting each clock interval back to real time gives the array lifetime

$$T=\sum_{k=1}^{N}\left(t_{(k)}-t_{(k-1)}\right)\left(\frac{N-k+1}{N}\right)^n .$$

Collecting the terms in each $t_{(k)}$ gives

$$T=\sum_{k=1}^{N}p_k\,t_{(k)},\qquad p_k=\frac{(N-k+1)^n-(N-k)^n}{N^n}.$$

The weights are positive and add up to 1, so $t_{(1)}\le T\le t_{(N)}$. At $n=1$ every weight is $1/N$, and $T$ is the arithmetic mean of the lifetimes.

## Dimensional analysis

The formula contains times and the pure numbers $N$ and $n$. Hence $T/t_{(1)}$ depends on the ratios $t_{(k)}/t_{(1)}$, on $N$ and on $n$. Multiplying all lifetimes by one factor multiplies $T$ by the same factor.

The current enters through $t_i=B_i(I/N)^{-n}$, where $B_i$ is a constant of bump $i$. With $B_{(0)}=0$,

$$T=I^{-n}\sum_{k=1}^{N}\left(B_{(k)}-B_{(k-1)}\right)(N-k+1)^n .$$

Thus $T\propto I^{-n}$ for a given set of bumps. For identical bumps $T=B(N/I)^n$, so doubling their number at fixed $I$ multiplies $T$ by $2^n$.

## Small and large current exponent

Hold the lifetimes $t_{(k)}$ and $N\ge2$ fixed. For small $n$, expanding each power gives

$$T=t_{(N)}-n\sum_{k=1}^{N}\left(t_{(k)}-t_{(k-1)}\right)\ln\frac{N}{N-k+1}+O(n^2).$$

The largest logarithm is $\ln N$, so the expansion parameter reaches 1 at $n=1/\ln N$.

For large $n$, the first two stages give

$$T=t_{(1)}+\left(t_{(2)}-t_{(1)}\right)\left(1-\frac1N\right)^n+O\!\left(\left(1-\frac2N\right)^n\right).$$

The leading correction falls by a factor $e$ whenever $n$ grows by $1/\ln[N/(N-1)]$. This step lies between $N-1$ and $N$. In a larger array the leading correction therefore decays more slowly with $n$.

## Small and large arrays

Now let the $t_i$ be independent draws from a Weibull distribution with survival probability $S(s)=\exp[-(s/\eta)^\beta]$ and mean $\mu=\eta\,\Gamma(1+1/\beta)$. Hold the initial current per bump fixed, so that $\mu$ does not depend on $N$. Inverting the clock gives

$$T=\int_0^\infty\left(\frac{M(s)}{N}\right)^n ds,$$

where $M(s)$ is binomial with $N$ trials and probability $S(s)$. Powers of $S$ integrate to

$$\int_0^\infty S^j\,ds=\mu\,j^{-1/\beta}.$$

For integer $n\ge2$, the moment $\langle M^n\rangle$ is a polynomial in $S$ whose two highest terms are

$$N(N-1)\cdots(N-n+1)\,S^n+\frac{n(n-1)}2\,N(N-1)\cdots(N-n+2)\,S^{n-1}.$$

Dividing by $N^n$, expanding in $1/N$ and integrating yields

$$\frac{\langle T\rangle}{\mu}=n^{-1/\beta}+\frac{n(n-1)}{2N}\left[(n-1)^{-1/\beta}-n^{-1/\beta}\right]+O(N^{-2}).$$

The correction equals the leading term at

$$N_c=\frac{n(n-1)}2\left[\left(\frac{n}{n-1}\right)^{1/\beta}-1\right],$$

which approaches $n/(2\beta)$ for large $n$.

At fixed $N$ and large $n$, the mean tends instead to that of the first opening, $\langle t_{(1)}\rangle=\mu N^{-1/\beta}$. The two limiting forms, $\mu n^{-1/\beta}$ and $\mu N^{-1/\beta}$, meet at $n=N$.

For $n=2$ the polynomial has no further terms, and

$$\frac{\langle T\rangle}{\mu}=a+\frac{1-a}{N},\qquad a=2^{-1/\beta}.$$

This gives $\mu$ at $N=1$ and $a\mu$ as $N\to\infty$. If the total current is held fixed instead, $\mu=N^2\mu_1$, where $\mu_1$ is the mean lifetime of one bump carrying all of $I$. Then $\langle T\rangle=\mu_1[aN^2+(1-a)N]$: linear and quadratic growth compete.

## Narrow and wide lifetime spread

Keep $n=2$ and hold $\mu$ fixed. A large $\beta$ means a narrow spread, and expanding $a$ gives

$$\frac{\langle T\rangle}{\mu}=1-\left(1-\frac1N\right)\frac{\ln2}{\beta}+O(\beta^{-2}).$$

A small $\beta$ means a wide spread. Rearranging the same result gives

$$\frac{\langle T\rangle}{\mu}=\frac1N+\left(1-\frac1N\right)2^{-1/\beta}.$$

The second term vanishes as $\beta\to0$. For $N>2$ it equals the first at $\beta_c=\ln2/\ln(N-1)$.

| Parameter varied | Small side | Large side | Crossover or scale |
|---|---|---|---|
| $n$, given lifetimes | $T\to t_{(N)}$ | $T\to t_{(1)}$ | scales $1/\ln N$ and $1/\ln[N/(N-1)]$ |
| $N$, fixed $I/N$, $n=2$ | $\mu$ at $N=1$ | $a\mu$ | $N_c=2^{1/\beta}-1$ |
| $\beta$, fixed $\mu$, $n=2$ | $\mu/N$ | $\mu$ | $\beta_c$, for $N>2$ |

## Numbers for a four-bump net

Take a model net with $N=4$ and an assumed exponent $n=2$. The assumed lifetimes at the initial current are 2.0 × 10⁷ s, 3.0 × 10⁷ s, 3.6 × 10⁷ s and 5.0 × 10⁷ s.

| Intact bumps | Current per bump relative to start | Clock interval (s) | Real duration (s) |
|---|---|---|---|
| 4 | 1 | 2.0 × 10⁷ | 2.00 × 10⁷ |
| 3 | 4/3 | 1.00 × 10⁷ | 5.62 × 10⁶ |
| 2 | 2 | 6.00 × 10⁶ | 1.50 × 10⁶ |
| 1 | 4 | 1.40 × 10⁷ | 8.75 × 10⁵ |

The array lifetime is $T=$ 2.80 × 10⁷ s, which is 1.40 times the time to the first opening. Raising the supply current by an assumed factor of 1.2 multiplies $T$ by 0.694.

The two exponent scales are 0.721 and 3.48, so $n=2$ falls between them. The two-term large-$n$ form gives 2.56 × 10⁷ s, below $T$ because it omits the last two stages. The linear small-$n$ form gives −2.89 × 10⁶ s; its negative sign shows that $n=2$ is outside the range of that form.

For a Weibull population with an assumed shape $\beta=$ 2, the four-bump mean is $\langle T\rangle/\mu=$ 0.780. An assumed larger array of 40 bumps at the same initial current per bump gives 0.714, and the limit $N\to\infty$ is 0.707. Here $N_c=$ 0.414, below 1, so the leading term exceeds the $1/N$ correction at every array size. For four bumps $\beta_c=$ 0.631, and the assumed $\beta$ lies on its narrow-spread side.

In the larger array, the mean time to the last opening is 4.52 times the mean time to the first. For large $N$ this ratio approaches $(N/2)^{1/\beta}$: at fixed initial current per bump, the benefit of redundancy relative to the first opening grows with array size, while $\langle T\rangle$ itself levels off at $a\mu$.